\section*{A Zeeman difference that moves during a constant-adiabaticity exchange ramp}

\textbf{Student.} The constant-adiabaticity exchange ramp has an error that is known in closed form and vanishes at certain durations. But the derivation raises the exchange while the Zeeman difference of the two spins stays fixed. Suppose that the gate voltage which raises the exchange also moves the Zeeman difference. Do the zeros survive?

\textbf{Lecturer.} To decide that, we first find the line of the derivation that uses a fixed Zeeman difference. Take two electrons in two dots, each a spin $1/2$ with dimensionless spin operator $\mathbf S_i$, with no further orbital or valley states. Let them evolve unitarily under
\begin{equation}
H=E_1S_{1z}+E_2S_{2z}+J\left(\mathbf S_1\cdot\mathbf S_2-\tfrac14\right),
\end{equation}
where $J\ge0$ is the exchange energy and $D=E_1-E_2>0$ is the Zeeman difference. For now both may depend on time. The total $S_z$ is conserved, so $|{\uparrow\uparrow}\rangle$ and $|{\downarrow\downarrow}\rangle$ make no transitions. In the basis $|{\uparrow\downarrow}\rangle$, $|{\downarrow\uparrow}\rangle$ the remaining block is, in Pauli matrices,
\begin{equation}
H=-\frac J2+\frac12\left(D\sigma_z+J\sigma_x\right)
=-\frac J2+\frac W2\left(\cos\theta\,\sigma_z+\sin\theta\,\sigma_x\right),
\label{eq:block}
\end{equation}
with $W=\sqrt{J^2+D^2}$ and $\tan\theta=J/D$. The term $-J/2$ gives both states the same phase and changes no transition probability, so I drop it.

Now write the state as $\psi=e^{-i\theta\sigma_y/2}\chi$. This rotation turns the bracket in Eq.~\eqref{eq:block} into $\sigma_z$, and its time derivative adds a term along $\sigma_y$:
\begin{equation}
i\hbar\frac{d\chi}{dt}=\frac12\left(W\sigma_z-\hbar\dot\theta\,\sigma_y\right)\chi .
\label{eq:frame}
\end{equation}
In this frame the eigenvectors $|+\rangle$ and $|-\rangle$ of $\sigma_z$ stand for the upper and lower instantaneous eigenstates. The ramp starts at $t=0$ with $J=0$, in the state $|+\rangle$, and ends at $t=T$. If $U$ is the propagator of Eq.~\eqref{eq:frame} over that interval, the diabatic amplitude is $A=\langle-|U|+\rangle$ and the one-way diabatic probability is $P=|A|^2$.

\textbf{Student.} Nothing so far needs a constant $D$, since any change of $D$ is contained in $W$ and $\dot\theta$. Does the assumption come in when you solve Eq.~\eqref{eq:frame}?

\textbf{Lecturer.} The solution does not need it either. Impose constant adiabaticity,
\begin{equation}
\frac{\hbar\dot\theta}{W}=g ,
\label{eq:g}
\end{equation}
with a constant pure number $g>0$, and use $\theta$ in place of time. The gap $W$ cancels:
\begin{equation}
i\frac{d\chi}{d\theta}=K_0\chi,\qquad
K_0=\frac{\sigma_z-g\sigma_y}{2g}=\frac\Omega2\,\sigma_\parallel ,
\end{equation}
where
\begin{equation}
r=\sqrt{1+g^2},\qquad \Omega=\frac rg,\qquad
\sigma_\parallel=\frac{\sigma_z-g\sigma_y}{r}.
\end{equation}
The matrix $K_0$ is constant and $\sigma_\parallel^2=1$, so the propagator is $U_0(\theta)=\cos(\Omega\theta/2)-i\sigma_\parallel\sin(\Omega\theta/2)$. With $\langle-|\sigma_y|+\rangle=i$ we have $\langle-|\sigma_\parallel|+\rangle=-ig/r$. At the final angle $\theta_f$ the amplitude and the probability are therefore
\begin{equation}
A_0=-\frac gr\sin\frac{\Omega\theta_f}{2},\qquad
P_0=\frac{g^2}{1+g^2}\,\sin^2\!\left(\frac{\sqrt{1+g^2}\,\theta_f}{2g}\right).
\label{eq:P0}
\end{equation}
No expansion in $g$ was made. Equation~\eqref{eq:P0} is exact for the Hamiltonian \eqref{eq:block} along any path $J(t)$, $D(t)$ that obeys Eq.~\eqref{eq:g}.

\textbf{Student.} Then the error formula holds for a moving $D$ as well. What is left to correct?

\textbf{Lecturer.} The waveform, for we still have to find a $J(t)$ that obeys Eq.~\eqref{eq:g}. Since $W=D/\cos\theta$, the condition reads $\cos\theta\,d\theta=gD\,dt/\hbar$. Here the assumption enters: I put $D=D_0$, a constant, and take it out of the time integral. Then $\sin\theta=gD_0t/\hbar$, and $J=D_0\tan\theta$ becomes
\begin{equation}
J(t)=\frac{D_0\,s}{\sqrt{1-s^2}},\qquad s=\frac{gD_0t}{\hbar}.
\label{eq:wave}
\end{equation}
If this waveform is applied while $D$ moves, Eq.~\eqref{eq:g} is violated, and the premise of Eq.~\eqref{eq:P0} is lost.

From here on the ramp ends at $J=D_0$. With a fixed Zeeman difference this means $\theta_f=\pi/4$, and the duration and the phase in Eq.~\eqref{eq:P0} are
\begin{equation}
T=\frac{\hbar}{\sqrt2\,gD_0},\qquad \beta=\frac{\pi\Omega}{8}.
\label{eq:T}
\end{equation}
The error vanishes at $\beta=n\pi$, that is, at the nodes
\begin{equation}
g_n=\frac1{\sqrt{64n^2-1}},\qquad n=1,2,\dots
\label{eq:nodes}
\end{equation}
For a Si-MOS pair with $D_0/h=10$~MHz the first node has $g_1=0.126$ and $T=89.3$~ns.

\textbf{Student.} To drop the assumption you need a law for $D$. Which one do you take?

\textbf{Lecturer.} I assume a model in which the shift is proportional to the exchange,
\begin{equation}
D=D_0+\kappa J ,
\label{eq:model}
\end{equation}
with an assumed constant $\kappa>-1$, so that $D$ stays positive. The number $\kappa$ is the fractional change of $D$ over the whole ramp. The exchange still follows Eq.~\eqref{eq:wave}, and $P$ still refers to the true instantaneous eigenstates at the end. Everything that follows is a result of this model.

Define the design angle $u$ by $\sin u=s$. It runs from $0$ to $\pi/4$, with $J=D_0\tan u$ and $\dot u=gD_0/(\hbar\cos u)$. The true gap and the true angle are
\begin{equation}
W=\frac{D_0\,w}{\cos u},\qquad
\tan\theta=\frac{\sin u}{\cos u+\kappa\sin u},
\end{equation}
where
\begin{equation}
w^2=1+\kappa\sin2u+\kappa^2\sin^2u .
\label{eq:w}
\end{equation}
Differentiating the arctangent gives $d\theta/du=1/w^2$. Dividing Eq.~\eqref{eq:frame} by $\hbar\dot u$, we obtain, still without approximation,
\begin{equation}
i\frac{d\chi}{du}=\frac12\left(\frac wg\,\sigma_z-\frac1{w^2}\,\sigma_y\right)\chi .
\label{eq:full}
\end{equation}
The ratio of the two coefficients is the local adiabaticity,
\begin{equation}
g_{\rm loc}(u)=\frac{\hbar\dot\theta}{W}=\frac{g}{w^3}.
\label{eq:gloc}
\end{equation}
It starts at $g$ and ends at $g(1-3\kappa/2)$ to first order in $\kappa$.

\textbf{Student.} The final angle has changed too: now $\tan\theta_f=1/(1+\kappa)$, so $\theta_f=\pi/4-\kappa/2$ to first order. I would put that into Eq.~\eqref{eq:P0}. At a node the phase moves by $-\kappa\Omega/4$, the amplitude has magnitude $|\kappa|/4$, and the error is $\kappa^2/16$. Why is that not the correction?

\textbf{Lecturer.} Because it treats $g_{\rm loc}$ as constant, and by Eq.~\eqref{eq:gloc} the variation of $g_{\rm loc}$ is of the same order in $\kappa$ as the shift you kept. Equation~\eqref{eq:full} contains both effects, so we expand that equation. To first order $w=1+\tfrac12\kappa\sin2u$ and $w^{-2}=1-\kappa\sin2u$. The matrix on the right becomes $K_0+\kappa K_1$, with
\begin{equation}
K_1=\frac{\sin2u}{4g}\left(\sigma_z+2g\sigma_y\right)
=\frac{\sin2u}{4gr}\left[(1-2g^2)\,\sigma_\parallel+3g\,\sigma_\perp\right].
\label{eq:K1}
\end{equation}
Here $\sigma_\perp=(\sigma_y+g\sigma_z)/r$. The triple $(\sigma_x,\sigma_\perp,\sigma_\parallel)$ is a rotated copy of $(\sigma_x,\sigma_y,\sigma_z)$ and has the same multiplication rules. The part of $K_1$ along $\sigma_\parallel$ commutes with $K_0$ and changes the rate of precession. The part along $\sigma_\perp$ tilts the axis of precession.

In the interaction picture of $K_0$, the matrix $\sigma_\parallel$ is unchanged, while
\begin{equation}
U_0^\dagger(u)\,\sigma_\perp\,U_0(u)=\sigma_\perp\cos\Omega u+\sigma_x\sin\Omega u .
\end{equation}
The Dyson series then gives
\begin{equation}
U=\left(\cos\beta-i\sigma_\parallel\sin\beta\right)
\left[1-i\kappa\left(a\,\sigma_\parallel+b\,\sigma_\perp+c\,\sigma_x\right)\right]+O(\kappa^2),
\label{eq:dyson}
\end{equation}
where, because $\sin2u$ integrates to $1/2$ over the ramp,
\begin{equation}
a=\frac{1-2g^2}{8gr},\qquad
b+ic=\frac3{4r}\int_0^{\pi/4}\sin2u\;e^{i\Omega u}\,du .
\end{equation}

\textbf{Student.} Your $K_1$ has $g$ in the denominator. For a slow ramp, a small $\kappa$ does not make it a small perturbation.

\textbf{Lecturer.} The expansion is in $\kappa$ at fixed $g$. The size of the perturbation is the integral of its operator norm over the ramp, which by Eq.~\eqref{eq:K1} is
\begin{equation}
\epsilon=|\kappa|\int_0^{\pi/4}\|K_1\|\,du=\frac{|\kappa|\sqrt{1+4g^2}}{8g}.
\label{eq:eps}
\end{equation}
So I take two premises: $|\kappa|\ll1$, for the expansion of $w$, and $\epsilon\ll1$, for cutting off the Dyson series.

To get the amplitude, multiply out Eq.~\eqref{eq:dyson} with $\sigma_\parallel\sigma_\perp=-i\sigma_x$ and $\sigma_\parallel\sigma_x=i\sigma_\perp$, and use $\langle-|\sigma_x|+\rangle=1$ and $\langle-|\sigma_\perp|+\rangle=i/r$. The result is
\begin{equation}
A=-\frac gr\sin\beta+\kappa\,(X+iY)+O(\kappa^2),
\label{eq:A}
\end{equation}
with the real coefficients
\begin{equation}
X=\frac{b\cos\beta+c\sin\beta-ga\cos\beta}{r},\qquad
Y=b\sin\beta-c\cos\beta .
\end{equation}
The combinations of $b$ and $c$ that appear are the real part and minus the imaginary part of $(b+ic)e^{-i\beta}$. Two integrations by parts, with $\Omega\pi/4=2\beta$, give
\begin{equation}
\int_0^{\pi/4}\sin2u\;e^{i(\Omega u-\beta)}\,du
=\frac{i\Omega\,e^{i\beta}+2e^{-i\beta}}{4-\Omega^2}.
\end{equation}
Now insert $\Omega^2-4=(1-3g^2)/g^2$. In $X$ the terms in $\cos\beta$ combine through $12g^2+(1-2g^2)(1-3g^2)=(1+6g^2)\,r^2$, and we arrive at
\begin{equation}
X=\frac{(6g/r)\sin\beta-(1+6g^2)\cos\beta}{8(1-3g^2)},\qquad
Y=\frac{6g\cos\beta-(12g^2/r)\sin\beta}{8(1-3g^2)}.
\label{eq:XY}
\end{equation}
At $g^2=1/3$ we have $\beta=\pi/4$, and both numerators vanish with the denominator, so there is no pole.

\textbf{Student.} The amplitude changes at first order. Is the change of the probability linear in $\kappa$, or quadratic as in my estimate?

\textbf{Lecturer.} That depends on whether $A_0$ vanishes. Since $A_0$ is real, it interferes with $X$, and
\begin{equation}
P=P_0+\kappa\,\frac{g\sin\beta\left[(1+6g^2)\cos\beta-(6g/r)\sin\beta\right]}{4r\,(1-3g^2)}+O(\kappa^2).
\label{eq:linear}
\end{equation}
This correction changes sign with $\kappa$, so a small shift can raise or lower the error between the nodes. At a node $A_0=0$ and the linear term disappears. The unknown second-order amplitude then has no zeroth-order partner, and it first contributes to $P$ at order $\kappa^3$. The leading error is thus $\kappa^2(X^2+Y^2)$, evaluated at $\sin\beta=0$:
\begin{equation}
P_n=\kappa^2\,\frac{(1+6g_n^2)^2+36g_n^2}{64\,(1-3g_n^2)^2}+O(\kappa^3).
\label{eq:node}
\end{equation}
The coefficient is positive, so a small nonzero $\kappa$ lifts each zero. At the first node it is $0.0305$. Your value of $1/16$ is $2.0$ times as large.

The two parts have separate meanings at small $g$. The changed gap adds $(2g)^{-1}\int_0^{\pi/4}(w-1)\,du=\kappa/(8g)$ to the phase $\beta$, to first order. At a node this changes $-g\sin\beta$ by $-(\kappa/8)\cos\beta$, which is the leading term of $\kappa X$. The leading magnitude of $\kappa Y$ is $3|\kappa|g/4$, which is half the difference between the values of $g_{\rm loc}$ at the two ends of the ramp.

\textbf{Student.} Equation~\eqref{eq:node} tends to $\kappa^2/64$ as $n$ grows. That would be an error floor which no slowing of the ramp removes, although the gap never closes. How can that agree with the adiabatic theorem?

\textbf{Lecturer.} That limit leaves the premises. For large $n$, Eqs.~\eqref{eq:nodes} and \eqref{eq:eps} give $\epsilon\simeq n|\kappa|$, so Eq.~\eqref{eq:node} was derived for $n|\kappa|\ll1$. For $\kappa\ge0$ we can exclude a floor by a bound that needs no expansion.

By Eq.~\eqref{eq:full}, the Bloch vector of $\chi$ precesses about an axis in the $yz$ plane, tilted from $z$ by the angle $\eta=\arctan g_{\rm loc}$. From Eq.~\eqref{eq:w},
\begin{equation}
\frac{d(w^2)}{du}=2\kappa\cos2u+\kappa^2\sin2u\ge0
\qquad\text{for }0\le u\le\frac\pi4 ,
\end{equation}
so $\eta$ falls monotonically from $\eta_0=\arctan g$ to a final value $\eta_f$. Precession preserves the angle between the Bloch vector and the axis. That angle can therefore grow by no more than the angle through which the axis itself turns. It starts at $\eta_0$ and ends at no more than $\eta_0+(\eta_0-\eta_f)$. Adding the final tilt $\eta_f$, we find that the Bloch vector ends within $2\eta_0$ of the $z$ axis. As $P$ is the squared sine of half the polar angle,
\begin{equation}
P\le\sin^2\eta_0=\frac{g^2}{1+g^2}\qquad(\kappa\ge0).
\label{eq:bound}
\end{equation}
The envelope of Eq.~\eqref{eq:P0} thus remains an upper bound for every positive shift, and the error goes to zero as the ramp is slowed.

\textbf{Student.} If $X$ is a phase error, I can cancel it by changing the duration. Perhaps the zero has just moved, and a scan of $T$ would find it again.

\textbf{Lecturer.} Keep the shape \eqref{eq:wave} and the end value $J=D_0$, and change $T$ by an amount $\delta T$ of order $\kappa$. By Eq.~\eqref{eq:T}, $g$ is proportional to $1/T$, so the phase changes by $\delta\beta=\pi\,\delta T/(8grT)$. Near a node this adds the real amount $-(g/r)\cos\beta\;\delta\beta$ to the amplitude. It cancels $\kappa X$ when
\begin{equation}
\frac{\delta T}{T}=-\kappa\,\frac{(1+g_n^2)(1+6g_n^2)}{\pi\,(1-3g_n^2)} .
\label{eq:retune}
\end{equation}
But $A_0$ is real for every duration, so no such change cancels the imaginary part $\kappa Y$ at this order. Your scan would find a minimum of height
\begin{equation}
P_{\min}=\kappa^2Y^2+O(\kappa^3)=\frac{9\,\kappa^2g_n^2}{16\,(1-3g_n^2)^2}+O(\kappa^3).
\label{eq:min}
\end{equation}
The zero has both moved and filled in. At the first node, retuning leaves the fraction $0.32$ of the leading error \eqref{eq:node}.

\textbf{Student.} How large is all this for the ramp to $J=D_0$ with $D_0/h=10$~MHz? And how do you know that the next order does not change the numbers?

\textbf{Lecturer.} Take the assumed value $\kappa=0.05$, for which $D/h$ rises by $0.50$~MHz during the ramp. It is a parameter of the model, so the sizes below are the model's and are not measured properties of a Si-MOS device. At the first node $\epsilon=0.051$, and both premises of the expansion are met. To check the higher orders, we integrate Eq.~\eqref{eq:full} numerically with the full $w$.

The table compares three durations: the first node, the retuned duration of Eq.~\eqref{eq:retune}, and a ramp of $100$~ns that lies off the node. The column for fixed $D$ is Eq.~\eqref{eq:P0}. The expanded values come from Eqs.~\eqref{eq:node}, \eqref{eq:min} and \eqref{eq:linear}, in that order.

\begin{center}
\begin{tabular}{lcccc}
\hline
Ramp & $T$ (ns) & $10^4P$, fixed $D$ & $10^4P$, expanded & $10^4P$, numerical\\
\hline
First node & $89.3$ & $0$ & $0.76$ & $0.70$\\
Retuned & $87.7$ & $0.54$ & $0.25$ & $0.23$\\
Off the node & $100$ & $16.3$ & $20.3$ & $20.5$\\
\hline
\end{tabular}
\end{center}

At the first node the error rises from zero to $7.6 \times 10^{-5}$ at leading order. The numerical value is lower by $8$ percent of this, which measures all higher orders together. The lifted zero lies far below the bound \eqref{eq:bound}, which is $1/64$ there: the leading error is $0.49$ percent of the bound. Shortening the ramp by $1.7$~ns reduces the leading error to $2.5 \times 10^{-5}$.

Off the node, the linear term of Eq.~\eqref{eq:linear} raises the error by $24$ percent. Its absolute size, $4.0 \times 10^{-4}$, exceeds the whole error at the node, because there the perturbation interferes with an amplitude that is already present.

The energy $D_0$ does not appear in Eq.~\eqref{eq:full}. It sets the durations, while the probabilities depend on $g$ and $\kappa$. For a given absolute shift $\delta D=\kappa D_0$, the leading error at a given node therefore scales as $(\delta D/D_0)^2$.

\textbf{Student.} You showed at the start that Eq.~\eqref{eq:P0} does not need a constant $D$. If I know $\kappa$, I should be able to recover a true zero by changing the shape of the ramp as well as its duration.

\textbf{Lecturer.} You can, by redoing the one integral in which the assumption entered. With $J=W\sin\theta$ and $D=W\cos\theta$, the model \eqref{eq:model} gives $W=D_0/(\cos\theta-\kappa\sin\theta)$. Condition \eqref{eq:g} becomes $(\cos\theta-\kappa\sin\theta)\,d\theta=gD_0\,dt/\hbar$, and so
\begin{equation}
\sin\theta-\kappa\,(1-\cos\theta)=\frac{gD_0t}{\hbar},\qquad
J=\frac{D_0\sin\theta}{\cos\theta-\kappa\sin\theta}.
\label{eq:repair}
\end{equation}
The left side of the first relation has the derivative $D_0/W>0$ with respect to $\theta$, so it determines $\theta(t)$ and hence $J(t)$. For $\kappa=0$ this is the waveform \eqref{eq:wave}.

Along the new ramp $g$ is constant, and Eq.~\eqref{eq:P0} holds to all orders in $\kappa$, with $\theta_f=\arctan[1/(1+\kappa)]$ for the end value $J=D_0$. Its first zero lies at $g=[(2\pi/\theta_f)^2-1]^{-1/2}$. For $\kappa=0.05$ and $D_0/h=10$~MHz this gives $\theta_f=0.761$~rad and $g=0.122$, and the ramp \eqref{eq:repair} reaches $J=D_0$ after $88.2$~ns with zero diabatic probability.